# Recovering Polishing Zone Pressures from a Radial Removal Profile: a numerical check

```python
# RESULT UNDER TEST
# Carrier-zone pressures p >= 0 are recovered from a radial removal profile h by
# minimising |A p - h|^2/sigma^2 + lam^2 |L p|^2, with A = Kp * time * V(r) * phi_j(r).
# V: mean wafer-pad speed; phi_j: contact pressure per unit pressure in zone j for
# a free-edged elastic plate (the wafer) on a spring bed (the pad); L: differences
# of neighbouring zones; sigma: removal noise; lam: regularisation weight.
# G = A^T A/sigma^2, H = G + lam^2 L^T L: noise covariance H^-1 G H^-1,
# bias -lam^2 H^-1 L^T L p. Units: kPa, mm, nm, s; speeds in m/s.
import numpy as np
from itertools import product
from scipy.constants import psi
from scipy.integrate import simpson, solve_bvp
from scipy.optimize import nnls
from scipy.special import ellipe, iv, kv

R = 150.0                                    # wafer radius, mm
edges = np.array([0., 40., 80., 110., 130., 140., 146., 150.])
nz = len(edges) - 1
young, nu, thick = 150.0, 0.20, 0.775        # GPa, -, mm
k_pad = 2000.0                               # kPa per mm of compression
D = young * 1e6 * thick**3 / (12 * (1 - nu**2))   # kPa mm^3
ell = (D / k_pad) ** 0.25
rpm_platen, rpm_head, offset = 90.0, 60.0, 190.0
wp, wh = 2 * np.pi * rpm_platen / 60, 2 * np.pi * rpm_head / 60
preston, minutes = 1.5e-13, 1.0              # 1/Pa, min
dose = preston * 1e3 * minutes * 60 * 1e9    # nm per (kPa m/s)
sigma, step = 3.0, 2.0                       # nm, kPa
radii = np.arange(0.0, 148.0, 3.0)
Z = np.exp(1j * np.pi / 4)


def mean_speed(r):
    a, b = wp * offset / 1e3, abs(wh - wp) * r / 1e3
    return 2 / np.pi * (a + b) * ellipe(4 * a * b / (a + b) ** 2)


def traced_speed(r):
    """Length of the track drawn on the pad in one head turn, over its duration."""
    t = np.linspace(0, 2 * np.pi / wh, 20001)
    track = np.exp(-1j * wp * t) * (offset + r * np.exp(1j * wh * t))
    return np.abs(np.diff(track)).sum() / t[-1] / 1e3


def edge_field(r, length, moment, shear):
    """Regular unloaded solution with given scaled edge moment and shear data."""
    X = R / length
    i0, i1 = iv(0, Z * X), iv(1, Z * X)
    g1 = 1j * i0 - (1 - nu) * Z * i1 / X
    g2 = 1j * Z * i1
    a, b = np.linalg.solve([[g1.real, g1.imag], [g2.real, g2.imag]],
                           [moment, shear])
    g = iv(0, Z * np.asarray(r) / length)
    return a * g.real + b * g.imag


def disc(r, c, length):
    """Contact pressure for unit pressure inside radius c."""
    r = np.asarray(r, float)
    if c == 0:
        return np.zeros_like(r)
    x, s, X = r / length, c / length, R / length
    B = s * iv(1, Z * s) / Z
    inside = 1 + (s / Z * kv(1, Z * s) * iv(0, Z * np.minimum(x, s))).imag
    outside = -(B * kv(0, Z * np.maximum(x, s))).imag
    k0, k1 = kv(0, Z * X), kv(1, Z * X)
    moment = -(B * (1j * k0 + (1 - nu) * Z * k1 / X)).imag
    shear = (B * 1j * Z * k1).imag
    return np.where(x < s, inside, outside) + edge_field(r, length, -moment, -shear)


def influence(r, length):
    discs = np.array([disc(r, c, length) for c in edges])
    return np.diff(discs, axis=0).T


def finite_element(length, h=0.5):
    """Plate energy minimised with cubic elements; loads: zones, edge force, moment."""
    n = int(round(R / h))
    K = np.zeros((2 * n + 2, 2 * n + 2))
    F = np.zeros((2 * n + 2, nz + 2))
    points, weights = np.polynomial.legendre.leggauss(5)
    for e in range(n):
        dof = slice(2 * e, 2 * e + 4)
        for x, wt in zip((points + 1) / 2, weights * h / 2):
            r = (e + x) * h
            S = np.array([1 - 3*x**2 + 2*x**3, h*(x - 2*x**2 + x**3),
                          3*x**2 - 2*x**3, h*(x**3 - x**2)])
            T = np.array([(6*x**2 - 6*x)/h, 1 - 4*x + 3*x**2,
                          (6*x - 6*x**2)/h, 3*x**2 - 2*x]) / r
            C = np.array([(12*x - 6)/h**2, (6*x - 4)/h,
                          (6 - 12*x)/h**2, (6*x - 2)/h])
            bend = (np.outer(C, C) + np.outer(T, T)
                    + nu * (np.outer(C, T) + np.outer(T, C)))
            K[dof, dof] += wt * r * (length**4 * bend + np.outer(S, S))
            F[dof, np.searchsorted(edges, r) - 1] += wt * r * S
    F[-2, nz] = R
    F[-1, nz + 1] = R
    keep = np.delete(np.arange(2 * n + 2), 1)     # zero slope at the centre
    u = np.zeros_like(F)
    u[keep] = np.linalg.solve(K[np.ix_(keep, keep)], F[keep])
    return u[::2]


# --- forward model against independent computations
speed = mean_speed(radii)
speed_traced = np.array([traced_speed(r) for r in radii])
assert np.allclose(speed, speed_traced, rtol=1e-6)
phi = influence(radii, ell)
nodes = finite_element(ell)
fem = nodes[::6][:len(radii)]
fem_error = np.abs(phi - fem[:, :nz]).max()
assert fem_error < 1e-5
fine = np.linspace(0, R, 3001)
phi_fine = influence(fine, ell)
assert np.allclose(phi_fine.sum(axis=1), 1, atol=1e-8)
force = simpson(phi_fine * fine[:, None], x=fine, axis=0)
assert np.allclose(force, np.diff(edges**2) / 2, rtol=1e-5)
assert np.allclose(edge_field(radii, ell, 0, -1 / ell), fem[:, nz], atol=1e-5)
assert np.allclose(edge_field(radii, ell, 1 / ell**2, 0), fem[:, nz + 1], atol=1e-5)

# --- recovery of a known recipe; data come from the independent forward model
A = dose * speed[:, None] * phi
L = np.diff(np.eye(nz), axis=0)
truth = np.array([20.0, 21.0, 19.5, 20.5, 23.0, 20.0, 22.0])
clean = dose * speed_traced * (fem[:, :nz] @ truth)
assert (phi_fine @ truth).min() > 0
lam = 1 / step


def stacked(data, weight):
    return (np.vstack([A / sigma, weight * L]),
            np.concatenate([data / sigma, np.zeros(nz - 1)]))


def recover(data, weight):
    return nnls(*stacked(data, weight))[0]


def linear_map(weight):
    H = A.T @ A / sigma**2 + weight**2 * L.T @ L
    return np.linalg.solve(H, A.T) / sigma**2, H


exact_error = np.abs(recover(clean, 0) - truth).max()
assert exact_error < 1e-3
rng = np.random.default_rng(7)
noisy = clean + sigma * rng.standard_normal(len(radii))
plain, smooth = recover(noisy, 0), recover(noisy, lam)

# --- noise and bias formulas against repeated constrained recoveries
G = A.T @ A / sigma**2
draws = 2000
noise = sigma * rng.standard_normal((draws, len(radii)))
spread, sampled, biases = {}, {}, {}
for weight in (0.0, lam):
    H = linear_map(weight)[1]
    Hi = np.linalg.inv(H)
    spread[weight] = np.sqrt(np.diag(Hi @ G @ Hi))
    biases[weight] = -weight**2 * Hi @ L.T @ L @ truth
    runs = np.array([recover(clean + e, weight) for e in noise])
    sampled[weight] = runs.std(axis=0)
    assert np.allclose(sampled[weight], spread[weight], rtol=0.08)
    gap = np.abs(runs.mean(axis=0) - truth - biases[weight])
    assert np.all(gap < 5 * spread[weight] / np.sqrt(draws) + 1e-3)
assert np.all(sampled[lam] < sampled[0.0] * 1.001)

# --- choice of the weight: random recipes with steps of standard deviation `step`
count = 20000
jumps = step * rng.standard_normal((nz - 1, count))
recipes = 20 + np.vstack([np.zeros(count), np.cumsum(jumps, axis=0)])
profiles = A @ recipes + sigma * rng.standard_normal((len(radii), count))
ratios = [0.0, 0.3, 1.0, 3.0, 10.0]
formula_rms, sampled_rms = [], []
for ratio in ratios:
    weight = ratio / step
    M, H = linear_map(weight)
    Hi = np.linalg.inv(H)
    cov = Hi @ (G + weight**4 * step**2 * L.T @ L) @ Hi
    formula_rms.append(np.sqrt(np.trace(cov) / nz))
    sampled_rms.append(np.sqrt(np.mean((M @ profiles - recipes) ** 2)))
assert np.allclose(formula_rms, sampled_rms, rtol=0.03)
assert ratios[int(np.argmin(sampled_rms))] == 1.0

# --- bending as the cause of noise amplification
A_half = dose * speed[:, None] * influence(radii, ell / 2)
spread_half = sigma * np.sqrt(np.diag(np.linalg.inv(A_half.T @ A_half)))
assert spread_half.max() < spread[0.0].max()
single = sigma / (dose * speed.mean())
_, singular, patterns = np.linalg.svd(A)
weakest = patterns[-1] / patterns[-1][np.argmax(np.abs(patterns[-1]))]

# --- a target that makes the bound active
target = np.where((radii >= 132) & (radii <= 138), 90.0, 300.0)
C, b = stacked(target, lam)
free_fit = np.linalg.lstsq(C, b, rcond=None)[0]
bounded = recover(target, lam)
assert free_fit.min() < 0
best, best_cost = None, np.inf
for mask in product([False, True], repeat=nz):
    trial, on = np.zeros(nz), np.array(mask)
    if on.any():
        trial[on] = np.linalg.lstsq(C[:, on], b, rcond=None)[0]
    cost = np.sum((C @ trial - b) ** 2)
    if trial.min() >= 0 and cost < best_cost:
        best, best_cost = trial, cost
assert np.allclose(best, bounded, atol=1e-6)
gradient = C.T @ (C @ bounded - b)
assert gradient.min() > -1e-6 and np.abs(gradient[bounded > 0]).max() < 1e-6
clipped = np.maximum(free_fit, 0)
cost_clipped = np.sum((C @ clipped - b) ** 2)
assert cost_clipped > best_cost * (1 + 1e-6)


def misfit(p):
    return np.sqrt(np.mean((A @ p - target) ** 2))


# --- neglected effects, for the known recipe
pressure = phi @ truth
bow = 0.050                                   # mm, centre to edge
bow_moment = D * (1 + nu) * 2 * bow / R**2
top_young, top_thick, top_nu = 300e3, 1.3, 0.3     # kPa, mm, -
ell_top = (top_young * top_thick**3 / (12 * (1 - top_nu**2)) / k_pad) ** 0.25
# pad held flat at unit depth at the wafer edge, relaxing freely outside it;
# the ring is taken as an even load starting at that edge, and only the line force
# is kept: the pad's couple on the wafer, or a gap before the ring, would add to it
beam = solve_bvp(lambda x, y: np.vstack([y[1], y[2], y[3], -y[0]]),
                 lambda u, v: np.array([u[0] - 1, u[1], v[0], v[1]]),
                 np.linspace(0, 15, 200), np.zeros((4, 200)), tol=1e-6)
assert beam.success and abs(beam.y[3, 0] - np.sqrt(2)) < 1e-3
shortfall = 0.10
edge_pressure = (influence(np.array([R]), ell) @ truth)[0]
ring_force = -np.sqrt(2) * ell_top * shortfall * edge_pressure
mean_p = pressure.mean()
effects = {
    "Si modulus 130 GPa": influence(radii, ell*(130/young)**0.25) @ truth - pressure,
    "Si modulus 170 GPa": influence(radii, ell*(170/young)**0.25) @ truth - pressure,
    "pad 30% softer": influence(radii, ell * 0.7**-0.25) @ truth - pressure,
    "bow 0.050 mm": edge_field(radii, ell, bow_moment / ell**2, 0),
    "ring 10% too shallow, no gap, line force only": edge_field(radii, ell, 0, -ring_force / ell),
    "rate ~ pressure^0.9": mean_p * (pressure / mean_p) ** 0.9 - pressure,
}


def row(values, digits=2):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("zone edges (mm):", row(edges, 0))
print(f"wafer: E {young:.0f} GPa, nu {nu:.2f}, thickness {thick:.3f} mm")
print(f"plate rigidity D: {D*1e-6:.3f} N m; pad stiffness: {k_pad/1e3:.1f} kPa/um")
print(f"bending length ell: {ell:.3f} mm")
print(f"platen {rpm_platen:.0f} rpm, head {rpm_head:.0f} rpm, offset {offset:.0f} mm")
print(f"Preston coefficient {preston:.2e} 1/Pa, time {minutes:.0f} min")
print(f"mean speed at 0 and 147 mm: {speed[0]:.4f} {speed[-1]:.4f} m/s")
print(f"{len(radii)} radii, 0 to {radii[-1]:.0f} mm; noise {sigma:.1f} nm")
print(f"assumed pressure step {step:.1f} kPa; lam {lam:.2f} 1/kPa")
print(f"largest phi difference from finite elements: {fem_error:.1e}")
print("phi at 135 mm, zones 1-7:", row(phi[45], 4))
print("phi at 147 mm, zones 1-7:", row(phi[-1], 4))
print("A at 147 mm (nm/kPa):", row(A[-1], 3))
print("true pressures (kPa):", row(truth))
print("removal at 0, 75, 135, 147 mm (nm):", row(clean[[0, 25, 45, 49]], 1))
print(f"largest error, no noise, lam=0: {exact_error:.1e} kPa")
print("one noisy profile, lam=0 (kPa):", row(plain))
print("one noisy profile, regularised (kPa):", row(smooth))
print("same, regularised (psi):", row(smooth * 1e3 / psi))
print(f"rms pressure error, lam=0: {np.sqrt(np.mean((plain-truth)**2)):.3f} kPa")
print(f"rms pressure error, regularised: {np.sqrt(np.mean((smooth-truth)**2)):.3f} kPa")
print(f"rms residual, regularised: {np.sqrt(np.mean((A@smooth-noisy)**2)):.2f} nm")
print(f"noise of one reading as pressure: {single:.3f} kPa")
print("noise std, lam=0, formula (kPa):", row(spread[0.0], 3))
print(f"noise std, lam=0, {draws} runs (kPa):", row(sampled[0.0], 3))
print("noise std, regularised, formula (kPa):", row(spread[lam], 3))
print(f"noise std, regularised, {draws} runs (kPa):", row(sampled[lam], 3))
print("bias, regularised (kPa):", row(biases[lam], 3))
print(f"singular values of A, max and min: {singular[0]:.2f} {singular[-1]:.2f} nm/kPa")
print(f"condition number of A: {singular[0]/singular[-1]:.2f}")
print("weakest pressure pattern:", row(weakest, 3))
print("noise std at half ell, lam=0 (kPa):", row(spread_half, 3))
for q, f, m in zip(ratios, formula_rms, sampled_rms):
    print(f"lam*step {q:4.1f}: rms error formula {f:.4f}, sampled {m:.4f} kPa")
print("ring target: 90 nm at 132-138 mm, 300 nm elsewhere")
print("unconstrained pressures (kPa):", row(free_fit))
print("nonnegative pressures (kPa):", row(bounded))
print("nonnegative pressures (psi):", row(bounded * 1e3 / psi))
print("half-gradient of J (1/kPa):", row(np.where(bounded > 0, 0, gradient), 2))
print(f"J: nonnegative {best_cost:.1f}, clipped {cost_clipped:.1f}")
print(f"rms misfit: nonnegative {misfit(bounded):.2f}, clipped {misfit(clipped):.2f} nm")
print(f"removal at 135 mm, nonnegative: {(A @ bounded)[45]:.1f} nm")
print(f"least contact pressure: recipe {(phi_fine@truth).min():.2f}, "
      f"ring target {(phi_fine@bounded).min():.2f} kPa")
print(f"top pad: E {top_young/1e3:.0f} MPa, {top_thick:.1f} mm, nu {top_nu:.1f}, "
      f"bending length {ell_top:.2f} mm")
print("neglected effect: largest removal change, largest pressure error")
M_reg = linear_map(lam)[0]
for name, change in effects.items():
    shift = M_reg @ (dose * speed * change)
    print(f"  {name}: {100*np.abs(change/pressure).max():.2f} %, "
          f"{np.abs(shift).max():.2f} kPa")
print("PASS")
```

Printed output:

```
zone edges (mm): 0 40 80 110 130 140 146 150
wafer: E 150 GPa, nu 0.20, thickness 0.775 mm
plate rigidity D: 6.061 N m; pad stiffness: 2.0 kPa/um
bending length ell: 7.420 mm
platen 90 rpm, head 60 rpm, offset 190 mm
Preston coefficient 1.50e-13 1/Pa, time 1 min
mean speed at 0 and 147 mm: 1.7907 1.8206 m/s
50 radii, 0 to 147 mm; noise 3.0 nm
assumed pressure step 2.0 kPa; lam 0.50 1/kPa
largest phi difference from finite elements: 3.4e-09
phi at 135 mm, zones 1-7: -0.0000 0.0010 -0.0313 0.3108 0.4699 0.1950 0.0546
phi at 147 mm, zones 1-7: -0.0000 0.0007 -0.0105 -0.0920 0.1859 0.4319 0.4839
A at 147 mm (nm/kPa): -0.000 0.012 -0.171 -1.507 3.045 7.077 7.929
true pressures (kPa): 20.00 21.00 19.50 20.50 23.00 20.00 22.00
removal at 0, 75, 135, 147 mm (nm): 321.3 332.8 354.5 352.0
largest error, no noise, lam=0: 2.4e-07 kPa
one noisy profile, lam=0 (kPa): 19.98 20.85 19.42 20.50 23.51 17.95 24.20
one noisy profile, regularised (kPa): 19.98 20.85 19.40 20.65 22.26 21.44 21.38
same, regularised (psi): 2.90 3.02 2.81 2.99 3.23 3.11 3.10
rms pressure error, lam=0: 1.155 kPa
rms pressure error, regularised: 0.662 kPa
rms residual, regularised: 2.42 nm
noise of one reading as pressure: 0.185 kPa
noise std, lam=0, formula (kPa): 0.051 0.056 0.076 0.175 1.073 3.013 2.483
noise std, lam=0, 2000 runs (kPa): 0.050 0.058 0.077 0.171 1.031 2.894 2.384
noise std, regularised, formula (kPa): 0.051 0.056 0.073 0.128 0.258 0.253 0.353
noise std, regularised, 2000 runs (kPa): 0.050 0.057 0.074 0.127 0.258 0.246 0.345
bias, regularised (kPa): 0.001 0.000 -0.011 0.078 -0.579 1.505 -1.163
singular values of A, max and min: 59.41 0.74 nm/kPa
condition number of A: 79.79
weakest pressure pattern: -0.000 0.001 -0.006 0.037 -0.343 1.000 -0.821
noise std at half ell, lam=0 (kPa): 0.051 0.053 0.062 0.083 0.191 0.401 0.444
lam*step  0.0: rms error formula 1.5322, sampled 1.5370 kPa
lam*step  0.3: rms error formula 0.7877, sampled 0.7883 kPa
lam*step  1.0: rms error formula 0.4552, sampled 0.4537 kPa
lam*step  3.0: rms error formula 0.5061, sampled 0.5055 kPa
lam*step 10.0: rms error formula 0.7274, sampled 0.7280 kPa
ring target: 90 nm at 132-138 mm, 300 nm elsewhere
unconstrained pressures (kPa): 18.60 18.72 17.54 22.57 -1.94 13.53 33.85
nonnegative pressures (kPa): 18.60 18.71 17.63 22.15 0.00 10.37 35.61
nonnegative pressures (psi): 2.70 2.71 2.56 3.21 0.00 1.50 5.16
half-gradient of J (1/kPa): 0.00 0.00 0.00 0.00 13.12 0.00 0.00
J: nonnegative 5746.2, clipped 5857.3
rms misfit: nonnegative 31.27, clipped 31.68 nm
removal at 135 mm, nonnegative: 168.7 nm
least contact pressure: recipe 19.50, ring target 10.32 kPa
top pad: E 300 MPa, 1.3 mm, nu 0.3, bending length 2.34 mm
neglected effect: largest removal change, largest pressure error
  Si modulus 130 GPa: 0.12 %, 0.07 kPa
  Si modulus 170 GPa: 0.11 %, 0.06 kPa
  pad 30% softer: 0.30 %, 0.17 kPa
  bow 0.050 mm: 1.41 %, 0.67 kPa
  ring 10% too shallow, no gap, line force only: 4.67 %, 1.59 kPa
  rate ~ pressure^0.9: 0.58 %, 0.20 kPa
PASS
```
